# Electromigration Bias per Atomic Jump: Leading Order and First Correction: test program

```python
# Result under test: the electromigration bias between the backward and
# forward barriers of one atomic jump is w = |Z*| e rho j a.
# Z*: effective valence, rho: resistivity, j: current density, a: jump length.
# Positive direction: electron flow. Z* = direct valence - wind valence.
# SI units are used internally; printed values carry their own units.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq

e, hbar, kB, m_e = const.e, const.hbar, const.k, const.m_e

# Given values and rough model choices
valence, rho, j, a = 10.0, 3e-8, 1e10, 0.25e-9
temperature, barrier_eV, direct_valence = 500.0, 0.7, 1.0
line_thickness, oxide_thickness, k_oxide = 300e-9, 1000e-9, 1.4
heat_of_transport_eV, pressure_limit = 0.5, 300e6

field = rho * j
force = valence * e * field
bias = force * a
bias_eV = bias / e
kT = kB * temperature
x = bias / kT

# Electron wind: momentum given to one defect by a shifted Fermi sphere
atomic_volume = a**3 / np.sqrt(2)          # fcc, neighbour distance a
n_el = 1 / atomic_volume                   # one free electron per atom
k_F = (3 * np.pi**2 * n_el)**(1 / 3)
v_F = hbar * k_F / m_e
wind_valence = valence + direct_valence
sigma = wind_valence * e**2 * rho / (m_e * v_F)
shift = m_e * j / (n_el * e * hbar * k_F)  # in units of k_F
gq, wq = np.polynomial.legendre.leggauss(60)
mu, wm = np.polynomial.legendre.leggauss(40)
q, wq = (gq[:, None] + 1) / 2, wq[:, None] / 2
k_z = shift + q * mu
k_abs = np.sqrt(q**2 + 2 * q * mu * shift + shift**2)
integral = 2 * np.pi * np.sum(wq * wm * q**2 * k_z * k_abs)
wind_force = 2 / (2*np.pi)**3 * k_F**5 * hbar**2 / m_e * sigma * integral
net_force = wind_force - direct_valence * e * field
assert abs(wind_force / (m_e * v_F * sigma * j / e) - 1) < 1e-6
assert abs(net_force / force - 1) < 1e-6


# Barriers of a tilted periodic potential; position in units of a, energy in eV
def tilted_barriers(tilt, skew):
    def energy(s):
        return barrier_eV * (-0.5 * np.cos(2*np.pi*s)
                             + skew * np.sin(4*np.pi*s)) - tilt * s

    def slope(s):
        return barrier_eV * np.pi * (np.sin(2*np.pi*s)
                                     + 4*skew*np.cos(4*np.pi*s)) - tilt

    left, top, right = (brentq(slope, lo, lo + 0.5, xtol=1e-14)
                        for lo in (-0.25, 0.25, 0.75))
    return (energy(top) - energy(left), energy(top) - energy(right),
            top - left)


tilt_eV = net_force * a / e                # from the momentum integral
for skew in (0.0, 0.1):
    flat_f, flat_b, saddle_fraction = tilted_barriers(0.0, skew)
    fwd, bwd, _ = tilted_barriers(tilt_eV, skew)
    assert abs((bwd - fwd) / bias_eV - 1) < 1e-5
    assert abs((flat_f - fwd) / (saddle_fraction * bias_eV) - 1) < 1e-5
    if skew == 0.0:
        forward_lowering = flat_f - fwd
        assert abs(forward_lowering / (bias_eV / 2) - 1) < 1e-5
    else:
        assert abs(saddle_fraction - 0.5) > 0.05   # really a skewed case


# Master equation of a biased walk; time in units of 1/(unbiased hop rate)
def walk(bias_over_kT, time, half=60):
    size = 2 * half + 1
    up, down = np.exp(bias_over_kT / 2), np.exp(-bias_over_kT / 2)
    gen = np.diag(np.full(size-1, up), -1) + np.diag(np.full(size-1, down), 1)
    gen -= np.diag(gen.sum(axis=0))
    prob = expm(gen * time)[:, half]
    site = np.arange(-half, half + 1)
    mean = site @ prob
    return mean, (site - mean)**2 @ prob


time = 10.0
diffusivity = walk(0.0, time)[1] / (2 * time)
drift = walk(x, time)[0] / time
assert abs(drift / (diffusivity * x) - 1) < 1e-5
# Crossover from random spread to drift, at a bias large enough to follow
test_x = 0.4
mean, variance = walk(test_x, 2 / test_x**2)
assert abs(mean / (2 / test_x) - 1) < 0.02
assert abs(np.sqrt(variance) / mean - 1) < 0.02
# Next order of the drift law, at a bias where it is visible
excess = walk(test_x, time)[0] / (time * diffusivity * test_x) - 1
assert abs(excess / (test_x**2 / 24) - 1) < 0.01

# Twelve fcc jumps: drift law for a general force direction
jumps = np.array([[p, r, 0] for p in (1, -1) for r in (1, -1)])
jumps = np.vstack([np.roll(jumps, s, axis=1) for s in range(3)])
jumps = jumps * a / np.sqrt(2)
direction = np.array([0.3, -0.5, 0.7])
direction /= np.linalg.norm(direction)
rates = np.exp(jumps @ direction * force / (2 * kT))
drift_3d = rates @ jumps
D_3d = np.sum(jumps**2) / 6
expected = D_3d * force / kT * direction
assert np.linalg.norm(drift_3d - expected) < 1e-6 * np.linalg.norm(expected)
cube_axis_bias_eV = np.max(jumps[:, 0]) * force / e
assert abs(cube_axis_bias_eV * np.sqrt(2) / bias_eV - 1) < 1e-12

forward_excess = np.tanh(x / 2)
crossover_length = 2 * kT / force
crossover_jumps = 1 / forward_excess**2

# Back-stress: minimum of elastic energy minus work, atom number conserved
pressure_gradient = force / atomic_volume
sites, modulus = 40, 100e9
stiffness_eV = modulus * atomic_volume / e
matrix = np.zeros((sites + 1, sites + 1))
matrix[:sites, :sites] = stiffness_eV * np.eye(sites)
matrix[:sites, sites] = matrix[sites, :sites] = 1
work_eV = np.append(bias_eV * np.arange(sites), 0.0)
pressure = modulus * np.linalg.solve(matrix, work_eV)[:sites]
found_gradient = (pressure[-1] - pressure[0]) / ((sites - 1) * a)
assert abs(found_gradient / pressure_gradient - 1) < 1e-6
balance_length = pressure_limit / pressure_gradient

# Joule heating: long line over oxide, ends held at the substrate temperature
k_metal = np.pi**2 / 3 * (kB / e)**2 * temperature / rho
heating = rho * j**2 * line_thickness * oxide_thickness / k_oxide
thermal_length = np.sqrt(k_metal * line_thickness * oxide_thickness / k_oxide)
points = 2001
dx = 20 * thermal_length / (points + 1)
conduct = k_metal * line_thickness / dx**2
bands = np.zeros((3, points))
bands[0, 1:] = bands[2, :-1] = -conduct
bands[1] = 2 * conduct + k_oxide / oxide_thickness
rise = solve_banded((1, 1), bands,
                    np.full(points, rho * j**2 * line_thickness))
end_gradient = (4 * rise[0] - rise[1]) / (2 * dx)
assert abs(rise.max() / heating - 1) < 1e-3
assert abs(end_gradient / (heating / thermal_length) - 1) < 1e-3
thermal_force = heat_of_transport_eV * e * end_gradient / temperature

# Resistivity 20 % higher at the same current and defect cross-section
changed_force = wind_force - direct_valence * e * 1.2 * rho * j
resistivity_effect = changed_force / net_force - 1


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (given)")
show("Effective valence, magnitude", valence)
show("Resistivity", rho * 1e8, "microohm cm")
show("Current density", j * 1e-10, "MA/cm2")
show("Jump length", a * 1e9, "nm")
print("MODEL CHOICES (rough)")
show("Temperature", temperature, "K")
show("Migration barrier", barrier_eV, "eV")
show("Direct valence", direct_valence)
show("Line thickness", line_thickness * 1e9, "nm")
show("Oxide thickness", oxide_thickness * 1e9, "nm", 4)
show("Oxide thermal conductivity", k_oxide, "W/(m K)")
show("Heat of transport", heat_of_transport_eV, "eV")
show("Sustainable pressure difference", pressure_limit / 1e6, "MPa")
print("MAIN RESULT")
show("Electric field", field / 100, "V/cm")
show("Force", force / e * 1e-9, "eV/nm")
show("Energy bias per jump", bias_eV, "eV")
show("Energy bias per jump, converted", bias, "J")
show("Forward barrier lowering, midway saddle", forward_lowering, "eV")
show("Saddle position in skewed test, fraction of jump", saddle_fraction)
show("Largest jump bias, current on cube axis", cube_axis_bias_eV, "eV")
print("COMPARISON WITH HEAT AND BARRIER")
show("Thermal energy kT", kT / e, "eV")
show("Bias / kT", x)
show("Bias / migration barrier", bias_eV / barrier_eV)
show("Forward minus backward share of jumps, linear chain", forward_excess)
show("Jumps per one net forward jump, linear chain", 1 / forward_excess)
show("Jumps until drift equals random spread, linear chain", crossover_jumps)
show("Distance at that crossover", crossover_length * 1e6, "um")
print("ELECTRON WIND")
show("Free-electron density", n_el * 1e-6, "1/cm3")
show("Fermi velocity", v_F * 100, "cm/s")
show("Fermi-sphere shift / Fermi wave number", shift)
show("Wind valence", wind_valence)
show("Implied transport cross-section", sigma * 1e18, "nm2")
print("NEGLECTED EFFECTS")
show("Atomic volume", atomic_volume * 1e27, "nm3")
show("Cancelling pressure gradient", pressure_gradient * 1e-12, "MPa/um")
show("Line length for full cancellation", balance_length * 1e6, "um")
show("Metal thermal conductivity", k_metal, "W/(m K)")
show("Joule temperature rise, long line", heating, "K")
show("Thermal decay length", thermal_length * 1e6, "um")
show("Temperature gradient at cold end, long line", end_gradient * 1e-6, "K/um")
show("Thermal / electromigration force, cold end of long line", 100*thermal_force/force, "%")
show("Bias change for 20 % higher resistivity", 100*resistivity_effect, "%")
show("Relative error of linear drift law, fixed midway saddle", x**2 / 24)
print("finished without a failed check")
```

Running it gives:

```
INPUTS (given)
Effective valence, magnitude: 10
Resistivity: 3 microohm cm
Current density: 1 MA/cm2
Jump length: 0.25 nm
MODEL CHOICES (rough)
Temperature: 500 K
Migration barrier: 0.7 eV
Direct valence: 1
Line thickness: 300 nm
Oxide thickness: 1000 nm
Oxide thermal conductivity: 1.4 W/(m K)
Heat of transport: 0.5 eV
Sustainable pressure difference: 300 MPa
MAIN RESULT
Electric field: 3 V/cm
Force: 3e-06 eV/nm
Energy bias per jump: 7.5e-07 eV
Energy bias per jump, converted: 1.2e-25 J
Forward barrier lowering, midway saddle: 3.75e-07 eV
Saddle position in skewed test, fraction of jump: 0.603
Largest jump bias, current on cube axis: 5.3e-07 eV
COMPARISON WITH HEAT AND BARRIER
Thermal energy kT: 0.0431 eV
Bias / kT: 1.74e-05
Bias / migration barrier: 1.07e-06
Forward minus backward share of jumps, linear chain: 8.7e-06
Jumps per one net forward jump, linear chain: 1.15e+05
Jumps until drift equals random spread, linear chain: 1.32e+10
Distance at that crossover: 28.7 um
ELECTRON WIND
Free-electron density: 9.05e+22 1/cm3
Fermi velocity: 1.61e+08 cm/s
Fermi-sphere shift / Fermi wave number: 4.29e-07
Wind valence: 11
Implied transport cross-section: 0.00578 nm2
NEGLECTED EFFECTS
Atomic volume: 0.011 nm3
Cancelling pressure gradient: 43.5 MPa/um
Line length for full cancellation: 6.9 um
Metal thermal conductivity: 407 W/(m K)
Joule temperature rise, long line: 0.643 K
Thermal decay length: 9.34 um
Temperature gradient at cold end, long line: 0.0688 K/um
Thermal / electromigration force, cold end of long line: 2.29 %
Bias change for 20 % higher resistivity: -2 %
Relative error of linear drift law, fixed midway saddle: 1.26e-11
finished without a failed check
```
